# Why thin polar films absorb p-polarised light near the longitudinal phonon frequency: a program that tests the result

```python
# RESULT UNDER TEST: a thin polar film absorbs p-polarised light near its
# longitudinal frequency LO because E_z inside is E0*sin(theta)/eps.
# First-order absorptance, k0 = vacuum wavenumber, d = thickness:
#   free film : k0 d [cos Im(eps) + sin^2/cos Im(-1/eps)]
#   on mirror : 4 k0 d sin^2/cos Im(-1/eps)
# Reradiation adds a width G (mirror) or G/2 (free) to the phonon width gamma,
#   G = 2 pi d sin^2 (LO^2-TO^2)/(eps_inf cos), all frequencies in cm^-1.
# Time factor exp(-i omega t); z is the film normal; fields in units of E0.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs for an aluminium nitride film
TO, gamma, eps_inf = 610.0, 10.0, 4.5          # cm^-1, cm^-1, 1
charge_number, cell_A3 = 2.7, 20.9             # ionic charge / e, volume per pair
mass_Al, mass_N = 26.98, 14.007                # atomic mass units
d, theta = 10e-9, np.radians(60.0)
MIRROR = -1e14 + 0j                           # ideal-mirror limit
rad = 2 * np.pi * C.c * 100                   # rad/s per cm^-1
charge = charge_number * C.e
mass = mass_Al * mass_N / (mass_Al + mass_N) * C.atomic_mass
density = 1 / (cell_A3 * 1e-30)
coupling = density * charge**2 / (mass * C.epsilon_0) / rad**2   # cm^-2
LO = np.sqrt(TO**2 + coupling / eps_inf)
split = LO**2 - TO**2


def eps(nu, to=TO, lo=LO, g=gamma):
    return eps_inf * (lo**2 - nu**2 - 1j*g*nu) / (to**2 - nu**2 - 1j*g*nu)


def wavenumber(nu):
    return 2 * np.pi * nu * 100


def match(y_in, y_film, y_back, phase):
    """Amplitudes r, a, b, t from continuity of both tangential fields."""
    m = np.array([[-1, 1, 1, 0],
                  [y_in, y_film, -y_film, 0],
                  [0, phase, 1/phase, -1],
                  [0, y_film*phase, -y_film/phase, -y_back]], complex)
    return np.linalg.solve(m, np.array([1, y_in, 0, 0], complex))


def solve_film(nu, th, thick, ex, ez=None, back=1.0, pol="p"):
    """Film absorptance, power into backing, and data for internal fields."""
    ez = ex if ez is None else ez
    s, c = np.sin(th), np.cos(th)
    qb = np.sqrt(back - s**2 + 0j)
    if pol == "p":
        q = np.sqrt(ex * (1 - s**2/ez) + 0j)
        yf, yb = q/ex, qb/back
    else:
        q = np.sqrt(ex - s**2 + 0j)
        yf, yb = q, qb
    r, a, b, t = match(c, yf, yb, np.exp(1j*wavenumber(nu)*q*thick))
    into_back = yb.real * abs(t)**2 / c
    return 1 - abs(r)**2 - into_back, into_back, (a, b, q)


def fields(nu, th, ex, data, z):
    a, b, q = data
    up, down = a*np.exp(1j*wavenumber(nu)*q*z), b*np.exp(-1j*wavenumber(nu)*q*z)
    return q/ex*(up - down), -np.sin(th)/ex*(up + down)


def first_order(nu, th, thick, mirror):
    s2, c, e = np.sin(th)**2, np.cos(th), eps(nu)
    normal = s2/c * (-1/e).imag
    return wavenumber(nu)*thick*(4*normal if mirror else c*e.imag + normal)


def absorb(nu, back, th=theta, thick=d, **kw):
    return solve_film(nu, th, thick, eps(nu), back=back, **kw)[0]


def peak(function, half_window=15):
    res = minimize_scalar(lambda v: -function(v), method="bounded",
                          bounds=(LO-half_window, LO+half_window),
                          options={"xatol": 1e-5})
    return res.x, -res.fun


# Dielectric function from the ion's driven motion against the factorised form
for nu in (100.0, 600.0, 750.0, LO, 1200.0):
    w = nu * rad
    u_per_E = charge/mass / ((TO*rad)**2 - w**2 - 1j*gamma*rad*w)
    direct = eps_inf + density*charge*u_per_E/C.epsilon_0
    assert abs(direct/eps(nu) - 1) < 1e-9

# Face charges: Coulomb field at the centre of a wide, normally polarised disc
radius_over_d = 1e4
depol = quad(lambda v: np.exp(2*v)/(1+np.exp(2*v))**1.5, -20,
             np.log(2*radius_over_d), limit=200)[0]
nu_disc = np.sqrt(TO**2 + coupling*depol/(1 + depol*(eps_inf-1)))
assert abs(depol - 1) < 1e-3 and abs(nu_disc/LO - 1) < 1e-4

# First-order absorptance against full matching in the limit of a thin film
for back, is_mirror in ((1.0, False), (MIRROR, True)):
    for th in np.radians([20.0, 60.0, 75.0]):
        for nu in (TO, 750.0, LO, 950.0):
            full = absorb(nu, back, th, 1e-11)
            assert abs(full/first_order(nu, th, 1e-11, is_mirror) - 1) < 5e-3
    err = [absorb(LO, back, theta, t)/first_order(LO, theta, t, is_mirror) - 1
           for t in (1e-9, 0.5e-9)]
    assert abs(err[0]/err[1] - 2) < 0.1      # error is of next order in d

# Shape of the first-order normal-field term: centre LO and full width gamma
shape = lambda v: first_order(v, theta, d, True)
top, top_val = peak(shape)
half = lambda f, h: (brentq(lambda v: f(v)-h, LO, LO+60)
                     - brentq(lambda v: f(v)-h, LO-60, LO))
assert abs(top - LO) < 1e-2 and abs(half(shape, top_val/2)/gamma - 1) < 1e-4

# Fields inside the example film, heat balance, and reradiation
s, c = np.sin(theta), np.cos(theta)
e_LO, k0 = eps(LO), wavenumber(LO)
G = 2*np.pi*(d*100)*s**2*split/(eps_inf*c)
nodes, weights = np.polynomial.legendre.leggauss(10)
z = d*(nodes+1)/2
Ez_mid, normal_share = {}, {}
for name, back, drive, width in (("free", 1.0, 1, G/2), ("mirror", MIRROR, 2, G)):
    A, _, data = solve_film(LO, theta, d, e_LO, back=back)
    Ex, Ez = fields(LO, theta, e_LO, data, z)
    heat_x = k0/c*e_LO.imag*np.sum(weights*abs(Ex)**2)*d/2
    heat_z = k0/c*e_LO.imag*np.sum(weights*abs(Ez)**2)*d/2
    assert abs((heat_x+heat_z)/A - 1) < 1e-8
    normal_share[name] = heat_z/(heat_x+heat_z)
    Ez_mid[name] = abs(fields(LO, theta, e_LO, data, d/2)[1])
    assert abs(Ez_mid[name]/(drive*s/abs(e_LO)/(1+width/gamma)) - 1) < 3e-3
    assert normal_share[name] > 0.98

# Nearly curl-free internal field, by finite differences of the matched field
data = solve_film(LO, theta, d, e_LO)[2]
h = d/100
dEx = (fields(LO, theta, e_LO, data, d/2+h)[0]
       - fields(LO, theta, e_LO, data, d/2-h)[0])/(2*h)
ikEz = 1j*k0*s*fields(LO, theta, e_LO, data, d/2)[1]
curl_ratio = abs(dEx - ikEz)/abs(ikEz)
assert abs(curl_ratio/(abs(e_LO)/s**2) - 1) < 1e-3

# Peaks with reradiation, their positions, width, and full absorption
A_free, A_mir = absorb(LO, 1.0), absorb(LO, MIRROR)
law_free = 2*gamma*(G/2)/(gamma+G/2)**2 + k0*d*c*e_LO.imag
law_mir = 4*gamma*G/(gamma+G)**2
assert abs(A_free/law_free - 1) < 2e-3 and abs(A_mir/law_mir - 1) < 2e-3
nu_free, _ = peak(lambda v: absorb(v, 1.0))
nu_mir, Amax = peak(lambda v: absorb(v, MIRROR))
assert abs(nu_free-LO) < 0.1 and abs(nu_mir-LO) < 0.1
fwhm = half(lambda v: absorb(v, MIRROR), Amax/2)
assert abs(fwhm/(gamma+G) - 1) < 3e-3
d_full = d*gamma/G
A_full = absorb(LO, MIRROR, thick=d_full)
assert A_full > 0.99
thick_scan = [absorb(LO, 1.0, thick=t) for t in np.linspace(1e-9, 4*d_full, 200)]
free_max = max(thick_scan)

# Controls: s polarisation and normal incidence have no peak at LO
window = np.linspace(LO-30, LO+30, 121)
A_s = absorb(LO, 1.0, pol="s")
A_0 = absorb(LO, 1.0, th=0.0)
assert abs(A_s/(k0*d*e_LO.imag/c) - 1) < 0.01
for kw in ({"pol": "s"}, {"th": 0.0}):
    assert np.all(np.diff([absorb(v, 1.0, **kw) for v in window]) < 0)
no_gain = k0*d*s**2/c*e_LO.imag              # E_z left at its vacuum value

# Neglected effects for the same film
TOx, LOx = 670.0, 912.0                      # rough in-plane frequencies
aniso = lambda v: solve_film(v, theta, d, eps(v, TOx, LOx), eps(v), MIRROR)[0]
nu_an, A_an = peak(aniso, 40)
assert abs(nu_an - LO) < 0.1                 # normal component fixes the peak
plasma_eV, damping_eV = 12.0, 0.1            # rough aluminium electrode
photon_eV = C.h*C.c*LO*100/C.e
e_metal = 1 - plasma_eV**2/(photon_eV**2 + 1j*damping_eV*photon_eV)
A_on_Al, A_in_Al, _ = solve_film(LO, theta, d, e_LO, back=e_metal)
bare_Al = solve_film(LO, theta, d, 1+0j, back=e_metal)[1]
bose = lambda T: 1/np.expm1(C.h*C.c*LO*50/(C.k*T))
gamma_hot = gamma*(1+2*bose(400))/(1+2*bose(300))
A_hot = solve_film(LO, theta, d, eps(LO, g=gamma_hot), back=MIRROR)[0]
speed = 5e3                                  # m/s; AlN is nearer 1e4, with about 4 times the shift
shift = (speed*np.pi/d)**2/(2*LO*rad)/rad

print(f"Input TO frequency: {TO:.0f} cm^-1; phonon width: {gamma:.0f} cm^-1")
print(f"Input eps_inf: {eps_inf:.1f}; ionic charge: {charge_number:.1f} e")
print(f"Input volume per ion pair: {cell_A3:.1f} cubic angstrom")
print(f"Reduced mass: {mass/C.atomic_mass:.3f} u")
print(f"Film thickness: {d*1e9:.0f} nm; angle: {np.degrees(theta):.0f} deg")
print(f"LO frequency from ion data: {LO:.1f} cm^-1")
print(f"LO photon energy: {photon_eV*1e3:.1f} meV; wavelength: {1e4/LO:.2f} um")
print(f"LO^2 - TO^2: {split:.4e} cm^-2")
print(f"Disc depolarising factor: {depol:.5f}; its frequency: {nu_disc:.2f} cm^-1")
print(f"eps at LO: real {e_LO.real:.5f}, imaginary {e_LO.imag:.5f}")
print(f"1/|eps| at LO: {1/abs(e_LO):.2f}; squared: {1/abs(e_LO)**2:.1f}")
print(f"Im(-1/eps) at LO: {(-1/e_LO).imag:.3f}")
print(f"k0 d at LO: {k0*d:.5f}")
print(f"Vacuum normal field / E0: {s:.4f}")
print(f"First-order internal normal field / E0, free: {s/abs(e_LO):.3f}")
print(f"Full internal normal field / E0, free: {Ez_mid['free']:.3f}")
print(f"Full internal normal field / E0, mirror: {Ez_mid['mirror']:.3f}")
print(f"|curl E|/(kx |Ez|) inside free film: {curl_ratio:.4f}")
print(f"Share of heat from normal field, free: {normal_share['free']:.5f}")
print(f"Share of heat from normal field, mirror: {normal_share['mirror']:.7f}")
print(f"Radiative width, free: {G/2:.4f} cm^-1; mirror: {G:.4f} cm^-1")
print(f"First-order absorptance at LO, free: {first_order(LO,theta,d,False):.5f}")
print(f"Full absorptance at LO, free: {A_free:.5f}; closed form: {law_free:.5f}")
print(f"First-order absorptance at LO, mirror: {first_order(LO,theta,d,True):.5f}")
print(f"Full absorptance at LO, mirror: {A_mir:.5f}; closed form: {law_mir:.5f}")
print(f"Peak position, free: {nu_free:.3f} cm^-1; mirror: {nu_mir:.3f} cm^-1")
print(f"Full width, mirror: {fwhm:.3f} cm^-1; gamma+G: {gamma+G:.3f} cm^-1")
print(f"Normal-field absorptance without enhancement, free: {no_gain:.3e}")
print(f"s-polarised absorptance at LO, free: {A_s:.3e}")
print(f"Normal-incidence absorptance at LO, free: {A_0:.3e}")
print(f"p absorptance at TO, free: {absorb(TO,1.0):.4f}; "
      f"mirror: {absorb(TO,MIRROR):.3e}")
print(f"s absorptance at TO, free: {absorb(TO,1.0,pol='s'):.4f}")
for deg in (10, 30, 60, 80):
    print(f"Mirror absorptance at LO, {deg} deg: "
          f"{absorb(LO,MIRROR,th=np.radians(deg)):.4f}")
print(f"Thickness for full absorption on mirror: {d_full*1e9:.1f} nm")
print(f"Full absorptance at that thickness: {A_full:.4f}")
print(f"Largest free-film absorptance at LO in thickness scan: {free_max:.4f}")
print(f"In-plane TO, LO inputs: {TOx:.0f}, {LOx:.0f} cm^-1")
print(f"Anisotropic film on mirror: peak {nu_an:.3f} cm^-1, absorptance {A_an:.5f}")
print(f"Aluminium inputs: plasma {plasma_eV:.0f} eV, damping {damping_eV:.1f} eV")
print(f"Aluminium eps at LO: {e_metal.real:.0f} + {e_metal.imag:.0f} i")
print(f"On aluminium: film absorptance {A_on_Al:.4f}, metal {A_in_Al:.4f}")
print(f"Bare aluminium absorptance: {bare_Al:.4f}")
print(f"Width at 400 K if all of it is phonon decay (300 K value is the input): {gamma_hot:.2f} cm^-1")
print(f"Mirror absorptance at LO with 400 K width: {A_hot:.4f}")
print(f"LO dispersion speed input (low for AlN): {speed/1e3:.0f} km/s; shift: {shift:.4f} cm^-1")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Input TO frequency: 610 cm^-1; phonon width: 10 cm^-1
Input eps_inf: 4.5; ionic charge: 2.7 e
Input volume per ion pair: 20.9 cubic angstrom
Reduced mass: 9.220 u
Film thickness: 10 nm; angle: 60 deg
LO frequency from ion data: 886.4 cm^-1
LO photon energy: 109.9 meV; wavelength: 11.28 um
LO^2 - TO^2: 4.1367e+05 cm^-2
Disc depolarising factor: 0.99995; its frequency: 886.43 cm^-1
eps at LO: real 0.00207, imaginary 0.09639
1/|eps| at LO: 10.37; squared: 107.6
Im(-1/eps) at LO: 10.370
k0 d at LO: 0.00557
Vacuum normal field / E0: 0.8660
First-order internal normal field / E0, free: 8.983
Full internal normal field / E0, free: 8.610
Full internal normal field / E0, mirror: 16.533
|curl E|/(kx |Ez|) inside free film: 0.1285
Share of heat from normal field, free: 0.99664
Share of heat from normal field, mirror: 0.9999922
Radiative width, free: 0.4332 cm^-1; mirror: 0.8664 cm^-1
First-order absorptance at LO, free: 0.08691
Full absorptance at LO, free: 0.07986; closed form: 0.07986
First-order absorptance at LO, mirror: 0.34655
Full absorptance at LO, mirror: 0.29347; closed form: 0.29349
Peak position, free: 886.435 cm^-1; mirror: 886.438 cm^-1
Full width, mirror: 10.866 cm^-1; gamma+G: 10.866 cm^-1
Normal-field absorptance without enhancement, free: 8.052e-04
s-polarised absorptance at LO, free: 1.072e-03
Normal-incidence absorptance at LO, free: 5.365e-04
p absorptance at TO, free: 0.3501; mirror: 1.211e-04
s absorptance at TO, free: 0.4969
Mirror absorptance at LO, 10 deg: 0.0070
Mirror absorptance at LO, 30 deg: 0.0645
Mirror absorptance at LO, 60 deg: 0.2935
Mirror absorptance at LO, 80 deg: 0.7374
Thickness for full absorption on mirror: 115.4 nm
Full absorptance at that thickness: 0.9971
Largest free-film absorptance at LO in thickness scan: 0.5048
In-plane TO, LO inputs: 670, 912 cm^-1
Anisotropic film on mirror: peak 886.439 cm^-1, absorptance 0.29347
Aluminium inputs: plasma 12 eV, damping 0.1 eV
Aluminium eps at LO: -6521 + 5934 i
On aluminium: film absorptance 0.2892, metal 0.0257
Bare aluminium absorptance: 0.0303
Width at 400 K if all of it is phonon decay (300 K value is the input): 11.88 cm^-1
Mirror absorptance at LO with 400 K width: 0.2534
LO dispersion speed input (low for AlN): 5 km/s; shift: 0.0392 cm^-1
ALL CHECKS PASSED
```
